\section*{The hydrogen 1s density peaks at the nucleus, not at one bohr}

\section{Where should the fine grid go?}

The electron density of a hydrogen atom in its 1s state is to be stored on a grid of small cubes, and there is enough memory to refine the grid in one region only. A tempting plan is to put the fine cubes in a spherical layer one bohr from the nucleus, where the electron is said to be densest, and to leave the neighbourhood of the nucleus coarse. But cubes must be fine where the density changes quickly, and a high density alone does not require them. The plan has to be judged by the actual shape of the density.

The belief behind this plan can be put fairly: the most probable distance of the 1s electron from the nucleus is one bohr, so the electron cloud must be thickest there. The premise is correct. The conclusion does not follow, because a distance is not a place. All the points at a given distance form a sphere, and a larger sphere has more room on it.

The belief has two supports. One curve that can be drawn against $r$, the radial distribution, starts at zero, rises to a maximum at one bohr and falls again, so it looks like the profile of a hollow shell. One bohr is also the radius of the lowest circular orbit in the Bohr model, and the agreement seems to confirm the picture. What has to be settled is which quantity that curve shows.

\section{The density in space}

We treat the atom without relativity, with the nucleus as a fixed point charge. In atomic units ($\hbar=m_e=e=4\pi\varepsilon_0=1$) lengths are in bohr and energies in hartree. For a function of $r$ alone the Schrödinger equation is
\begin{equation}
-\frac12\left(\psi''+\frac{2}{r}\psi'\right)-\frac1r\,\psi=E\psi .
\end{equation}
Try $\psi=Ne^{-r}$ with $N>0$. Then $\psi'=-\psi$ and $\psi''=\psi$, so the left side becomes
\begin{equation}
-\frac12\psi+\frac1r\psi-\frac1r\psi=-\frac12\psi .
\end{equation}
The terms in $1/r$ cancel and $E=-\tfrac12$. This function, which has no nodes, is the 1s orbital.

Normalization and averages need the integrals $I_n=\int_0^\infty r^ne^{-2r}\,dr$. Integration by parts gives, for $n\ge1$,
\begin{equation}
I_n=\left[-\tfrac12r^ne^{-2r}\right]_0^\infty+\frac n2\int_0^\infty r^{n-1}e^{-2r}\,dr=\frac n2\,I_{n-1},
\end{equation}
since the bracket vanishes at both ends. With $I_0=\tfrac12$ this yields $I_n=n!/2^{n+1}$. The total probability must be one:
\begin{equation}
1=4\pi N^2I_2=4\pi N^2\cdot\frac{2}{8}=\pi N^2 ,
\end{equation}
so $N^2=1/\pi$. The probability per unit volume is therefore
\begin{equation}
\rho(r)=|\psi|^2=\frac{e^{-2r}}{\pi},\qquad \frac{d\rho}{dr}=-2\rho<0\quad(r>0).
\end{equation}
The density falls along every ray leaving the nucleus. Its largest value is $\rho(0)=1/\pi=0.3183$ bohr$^{-3}$, and it has no peak at $r=1$, where it has dropped by the factor $e^2=7.389$.

A search for points of zero gradient would miss this maximum. Along a straight line through the nucleus, with coordinate $x$, the density is $e^{-2|x|}/\pi$. Its slope is $+2/\pi$ just to the left of the nucleus and $-2/\pi$ just to the right. The maximum is a cusp, and no derivative exists there. Since the magnitude of the slope is $2\rho$, the density is also steepest close to the nucleus. Both facts answer the grid question: to represent the values of $\rho$, the fine cubes belong around the nucleus.

\section{The distribution over distances}

Now ask a different question: how likely is a distance between $r$ and $r+dr$? The points that qualify fill a thin shell of area $4\pi r^2$ and thickness $dr$. The density is the same all over the shell, so the probability is $P(r)\,dr$ with
\begin{equation}
P(r)=4\pi r^2\rho(r)=4r^2e^{-2r}.
\end{equation}
This is the curve that vanishes at the origin. It vanishes because the volume of a thin shell per unit thickness, $4\pi r^2$, goes to zero with the radius, while the density in the shell approaches its maximum. To find the peak, differentiate the logarithm, which has its maximum at the same place:
\begin{equation}
\frac{d}{dr}\ln P=\frac{d}{dr}\left(\ln4+2\ln r-2r\right)=\frac2r-2 .
\end{equation}
This is positive for $r<1$ and negative for $r>1$, so $P$ has a single maximum, at $r=1$. There the relative growth of the shell area, $2/r$, balances the relative loss of density, $2$.

The two functions side by side are:
\begin{center}
\begin{tabular}{ccc}
$r$ (bohr) & $\rho$ (bohr$^{-3}$) & $P$ (bohr$^{-1}$)\\
\hline
0.0 & 0.3183 & 0.0000\\
0.1 & 0.2606 & 0.0327\\
0.5 & 0.1171 & 0.3679\\
1.0 & 0.0431 & 0.5413\\
1.5 & 0.0158 & 0.4481\\
2.0 & 0.0058 & 0.2931\\
3.0 & 0.0008 & 0.0892
\end{tabular}
\end{center}
The different units of the two columns already show that they cannot be read as the same kind of density.

\section{Equal thickness against equal volume}

Compare the innermost region, from 0 to 0.1 bohr, with the shell from 0.95 to 1.05 bohr. Both are 0.1 bohr thick. The inner one has volume 0.00419 bohr$^3$ and holds the probability 0.001148; the outer one has volume 1.25768 bohr$^3$ and holds 0.054089. The average densities are
\begin{align}
\frac{0.001148}{0.00419}&\approx0.274\ \text{bohr}^{-3},\\
\frac{0.054089}{1.25768}&\approx0.0430\ \text{bohr}^{-3}.
\end{align}
The outer shell is 6.38 times thinner in density but 300.3 times larger in volume, and $300.3/6.38\approx47.1$ is the factor by which it wins in probability. It wins by size.

A fair test of where the electron is densest uses equal volumes. Put one ball of radius 0.1 bohr on the nucleus and an identical ball with its centre one bohr away. The first holds 0.001148 and the second 0.000180, a ratio of 6.36 in favour of the nucleus.

Why is the ratio not $e^2=7.389$? A ball of finite radius $s$ averages the density over its interior. For small $s$ the density in the central ball is $\rho(0)(1-2r)$ to first order in $r$, and the mean value of $r$ in that ball is
\begin{equation}
\frac{\int_0^s r\cdot4\pi r^2\,dr}{\int_0^s4\pi r^2\,dr}=\frac{\pi s^4}{\tfrac43\pi s^3}=\frac{3s}{4}.
\end{equation}
The average density is thus $\rho(0)\left(1-\tfrac32s\right)$. In the other ball the density is smooth, and its first-order variation averages to zero because opposite displacements from the centre cancel. To first order in $s$,
\begin{equation}
\frac{\text{probability at the nucleus}}{\text{probability at one bohr}}\approx e^2\left(1-\tfrac32s\right).
\end{equation}
For $s=0.001$ this gives $7.389\times0.9985=7.378$, which agrees with the computed ratio. For $s=0.1$ it gives 6.28, close to the computed 6.36; the difference comes from higher orders in $s$. As the balls shrink, the ratio tends to $e^2$, the ratio of the densities at the two points.

\section{Four radii for one atom}

The size of the atom can be described by several radii, and each answers its own question. The probability of finding the electron within a distance $R$ is $F(R)=\int_0^RP\,dr$. Integrating by parts twice,
\begin{align}
F(R)&=\left[-2r^2e^{-2r}\right]_0^R+\int_0^R4re^{-2r}\,dr\\
&=-2R^2e^{-2R}+\left[-2re^{-2r}\right]_0^R+\int_0^R2e^{-2r}\,dr\\
&=-2R^2e^{-2R}-2Re^{-2R}+1-e^{-2R}\\
&=1-e^{-2R}\left(1+2R+2R^2\right).
\end{align}
For large $R$ the bracket tends to 0 after multiplication by $e^{-2R}$, so $F\to1$, as it must. For small $R$ the density is nearly constant and $F\approx\rho(0)\cdot\tfrac43\pi R^3=\tfrac43R^3$: the enclosed probability starts with the cube of the radius.

At the peak of $P$,
\begin{equation}
F(1)=1-5e^{-2}=1-\frac{5}{7.389}=0.323 .
\end{equation}
About a third of the probability lies within one bohr and two thirds outside. The most probable distance is not a boundary of the atom, nor does it divide the probability into halves.

The median radius solves $F(R)=\tfrac12$. Since $F'=P>0$ for $R>0$, there is one solution, and two values of $F$ are enough to enclose it:
\begin{equation}
F(1.3365)=0.49974,\qquad F(1.3375)=0.50023 .
\end{equation}
The median is therefore 1.337 bohr to three decimals. In the same way
\begin{equation}
F(2.6605)=0.89991,\qquad F(2.6615)=0.90005
\end{equation}
fixes the radius that encloses 90 percent at 2.661 bohr. The mean distance is
\begin{equation}
\langle r\rangle=\int_0^\infty rP\,dr=4I_3=4\cdot\frac{3!}{2^4}=\frac32 .
\end{equation}
It lies beyond the median, since $F(1.5)=0.577$ is more than one half. In picometres the mode, median, mean and 90 percent radii are about 53, 71, 79 and 141.

These values were tested in two ways. The radial equation was solved numerically, without the known orbital, and its lowest state gave the same four radii within $10^{-4}$ bohr, with a density that decreases outward over the tested range, up to 8 bohr. The density $e^{-2r}/\pi$ was also summed over small cubes in space, with no factor $4\pi r^2$ anywhere; the probabilities inside the four radii agreed with $F$ within $5\times10^{-4}$. The values are in the numerical output.

\section{Why the peak moves and the median does not}

The position of a peak depends on the variable in which the probability is counted. Let $q(r)$ be any smooth increasing function of $r$, with $dq/dr>0$ for $r>0$. The same small probability can be written as $p_q\,dq=P\,dr$, so
\begin{equation}
p_q=\frac{P}{dq/dr}.
\end{equation}
Take $q=\ln r$, natural for a grid whose points are spaced by equal ratios. Then $dq/dr=1/r$ and $p_q=rP=4r^3e^{-2r}$. Its logarithm has the derivative $3/r-2$, so the peak is at $r=\tfrac32$. Take instead the enclosed volume, $q=\tfrac43\pi r^3$. Then $dq/dr=4\pi r^2$ and $p_q=\rho$, which is largest at $r=0$. One state has thus given peaks at 1, 1.5 and 0 bohr, according to whether the probability is counted per unit of distance, of its logarithm or of volume. The word ``densest'' refers to volume, and so it selects the last.

The median behaves differently. Because $q$ increases with $r$, the statement $q(r)<q(R)$ means the same as $r<R$, and the sphere that encloses half the probability is the same in every such variable. This holds for the 90 percent radius too. It does not hold for the mean: averaging $1/r$ gives $\langle1/r\rangle=4I_1=4\cdot\tfrac14=1$, which corresponds to a distance of 1 bohr and not 1.5.

\section{Other charges, a moving nucleus, another orbital}

For a nuclear charge $Z$ and a reduced mass $\mu$ in units of the electron mass, the radial equation for an s state reads
\begin{equation}
-\frac1{2\mu}\left(\psi''+\frac2r\psi'\right)-\frac Zr\psi=E\psi .
\end{equation}
With $\psi\propto e^{-\kappa r}$ we have $\psi'=-\kappa\psi$ and $\psi''=\kappa^2\psi$, and the left side is
\begin{equation}
\left(-\frac{\kappa^2}{2\mu}+\frac{\kappa}{\mu r}-\frac Zr\right)\psi .
\end{equation}
The terms in $1/r$ cancel when $\kappa=Z\mu$. The orbital depends on $\kappa r$ alone, apart from its normalization, so all four radii are divided by $Z\mu$, and the density at the nucleus is multiplied by $(Z\mu)^3$. The numerical solution for $Z=2$, $\mu=0.75$ confirms this: its median, for example, is $0.8914=1.33703/1.5$ bohr.

In ordinary hydrogen the proton moves, $r$ is the distance between electron and proton, and $1/\mu=1+m_e/m_p=1.000545$. The radii become 1.0005, 1.3378, 1.5008 and 2.6626 bohr. The median and the 90 percent radius then round to 1.338 and 2.663, so the third decimal of the values above belongs to the fixed nucleus.

The 1s density has its maximum at the nucleus, but not every orbital does. Consider $\psi\propto zf$ with $f=e^{-r/2}$, again for $Z=\mu=1$. Since $\nabla^2(zf)=z\left(f''+4f'/r\right)$, and here $f'=-f/2$ and $f''=f/4$,
\begin{equation}
-\frac12\nabla^2\psi-\frac1r\psi=\left(-\frac18+\frac1r-\frac1r\right)\psi=-\frac18\psi .
\end{equation}
This is a 2p orbital. Its density, proportional to $z^2e^{-r}$, is zero at the nucleus. At a given $r$ it is largest on the $z$ axis, where it varies as $r^2e^{-r}$; setting $2/r-1=0$ puts the densest points at $r=2$. Summing over directions adds another factor $r^2$, so the distribution over distances varies as $r^4e^{-r}$ and peaks where $4/r-1=0$, at $r=4$. Here too the densest place and the most probable distance differ, and for the same reason.

For the grid of the opening, the two questions lead to two requirements. The values of the 1s density call for fine cubes at the nucleus. The total charge also calls for a grid that reaches far enough out: one that stops at a sphere of 2.661 bohr still misses a tenth of the electron, however fine it is inside.

\section*{Table of computed values}
\begin{verbatim}
bohr radius: 52.9177 pm
mode radius: 1.00000 bohr = 52.92 pm
  from numerical state: 1.00001 bohr
  enclosed: 0.3233, by cubes: 0.3233
median radius: 1.33703 bohr = 70.75 pm
  from numerical state: 1.33704 bohr
  enclosed: 0.5000, by cubes: 0.4998
mean radius: 1.50000 bohr = 79.38 pm
  from numerical state: 1.50001 bohr
  enclosed: 0.5768, by cubes: 0.5769
90 percent radius: 2.66116 bohr = 140.82 pm
  from numerical state: 2.66118 bohr
  enclosed: 0.9000, by cubes: 0.9000
F(1.3365 bohr) = 0.49974
F(1.3375 bohr) = 0.50023
F(2.6605 bohr) = 0.89991
F(2.6615 bohr) = 0.90005
numerical ground energy: -0.50000 hartree
numerical density at nucleus: 0.3183 bohr^-3
rho(0)/rho(1 bohr) = 7.389
r (bohr), rho (bohr^-3), P (bohr^-1):
  0.0  0.31831  0.00000
  0.1  0.26061  0.03275
  0.5  0.11710  0.36788
  1.0  0.04308  0.54134
  1.5  0.01585  0.44808
  2.0  0.00583  0.29305
  3.0  0.00079  0.08924
shell 0.00 to 0.10 bohr: volume 0.00419 bohr^3
  probability 0.001148
  average density 0.27418 bohr^-3
shell 0.95 to 1.05 bohr: volume 1.25768 bohr^3
  probability 0.054089
  average density 0.04301 bohr^-3
outer/inner shell volume: 300.3
outer/inner shell probability: 47.1
inner/outer average density: 6.38
ball of radius 0.1 bohr at nucleus: 0.001148
same ball centred at 1 bohr: 0.000180
ratio of the two balls: 6.36
ratio for radius 0.001 bohr: 7.378
numerical mode per unit ln r: 1.500 bohr
scaling test Z = 2, mu = 0.75 electron masses, radii:
  0.6667, 0.8914, 1.0000, 1.7741 bohr
moving-proton length factor: 1.000545
radii with moving proton: 1.0005, 1.3378, 1.5008, 2.6626 bohr
\end{verbatim}
